# Multiphonon incoherent neutron scattering and the phonon density of states: test program

```python
# Multiphonon expansion (incoherent approximation, fixed Q) and its inversion.
# DOS: weights g_j at E_j = j*step (meV), sum 1. ER = hbar^2 Q^2/2M, beta = 1/kT.
# u_j = ER g/(E(1-exp(-beta E))), a = sum u = 2W, T1 = u/a, T_n = T1*T_{n-1},
# S = exp(-a) sum a^n/n! T_n.  Symmetric form s_j = exp(-beta E_j/2) u_j, a_s = sum s,
# G = sum s^{*n}/n!, data d_j = exp(a - beta E_j/2) S_j = G_j for j = 1..J.
# Phi = G_0/2 - d.s has Hessian H_jk = G_{j-k}+G_{j+k}, spectrum in [e^{min x_s}, e^{a_s}].
# Iteration s <- s - alpha (G - d) has Jacobian 1 - alpha H. Unknown scale C enters only
# as kappa = e^a/C, a root of w.s = 1 with w_j = 2 E_j sinh(beta E_j/2)/ER. This root
# need not be unique: another can lie at larger kappa.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import iv
from scipy.stats import poisson

mass_u, temp, step, J, NF, C_true = 50.0, 100.0, 0.5, 80, 4096, 37.0
meV = 1e-3*sc.e
kT = sc.k*temp/meV
beta = 1/kT
E = step*np.arange(1, J+1)
rng = np.random.default_rng(1)
def recoil(Q): return (sc.hbar*Q*1e10)**2/(2*mass_u*sc.atomic_mass)/meV
def dos(e):
    e = np.asarray(e, float)
    ac = np.where(e < 25, 12*e**2*(25-e)/25**4, 0.0)
    op = np.where(abs(e-33) < 5, 0.2*np.cos(np.pi*(e-33)/10)**2, 0.0)
    return 0.6*ac+0.4*op
g = dos(E)/dos(E).sum()
def one_phonon(gw, en, ER):
    ee = np.concatenate([-en[::-1], en]); gg = np.concatenate([gw[::-1], gw])
    return np.insert(ER*gg/(ee*(-np.expm1(-beta*ee))), len(en), 0.0)
def terms(T1, N):
    out = [np.array([1.0])]
    for n in range(N): out.append(np.convolve(out[-1], T1))
    return out
def series(u, N):
    a = u.sum(); Ts = terms(u/a, N); L = len(Ts[-1])
    return sum(poisson.pmf(n, a)*np.pad(T, (L-len(T))//2) for n, T in enumerate(Ts))
def circ(x):
    c = len(x)//2; out = np.zeros(NF); out[np.arange(-c, c+1) % NF] = x; return out
def fourier_spectrum(ER):
    th = 2*np.pi*np.outer(np.arange(NF), np.arange(1, J+1))/NF
    ct = 1/np.tanh(beta*E/2)
    x = ER*(np.cos(th) @ (g*ct/E)+1j*(np.sin(th) @ (g/E)))
    return np.fft.fft(np.exp(x-x[0].real)).real/NF
def Gfun(v, half):
    w = np.concatenate([v[::-1], [0.0], v]); out = np.zeros(2*half+1); out[half] = 1
    term = np.array([1.0])
    for n in range(1, 200):
        term = np.convolve(term, w)/n; c = len(term)//2; k = min(c, half)
        out[half-k:half+k+1] += term[c-k:c+k+1]
        if abs(term).sum() < 1e-17: return out
    raise RuntimeError("series not converged")
def Gwin(v): return Gfun(v, J)[J+1:]
def hess(v):
    G = Gfun(v, 2*J); j = np.arange(1, J+1)
    return G[2*J+j[:, None]-j[None, :]]+G[2*J+j[:, None]+j[None, :]]
def phi(v, d): return Gfun(v, 0)[0]/2-d @ v
def newton(d, v):
    for it in range(80):
        r = Gwin(v)-d
        if abs(r).max() < 1e-13: return v, it
        p = -np.linalg.solve(hess(v), r); f0 = phi(v, d); t = 1.0
        while t > 1e-10 and not (2*abs(v+t*p).sum() < 12 and
                                 phi(v+t*p, d) <= f0+1e-4*t*(r @ p)+1e-14): t /= 2
        v = v+t*p
    raise RuntimeError("Newton not converged")
def iterate(d, v, alpha, n, ref):
    err = []
    for k in range(n):
        v = v-alpha*(Gwin(v)-d); err.append(np.linalg.norm(v-ref))
    return np.array(err)
def normalised_step(v, dt, w):
    m = Gwin(v)-v; kap = (1+w @ m)/(w @ dt); return kap*dt-m, kap

print(f"M = {mass_u} u, T = {temp} K, kT = {kT:.4f} meV, step = {step} meV, window = {E[-1]} meV")
coth = 1/np.tanh(beta*E/2)
gam0 = (g*coth/E).sum(); gams = (g/(E*np.sinh(beta*E/2))).sum()
print(f"gamma0 = {gam0:.5f} 1/meV, gamma_s = {gams:.5f} 1/meV")
print(f"<E> = {g@E:.4f} meV, <E coth> = {g@(E*coth):.4f} meV, <E^2> = {g@E**2:.3f} meV^2")
gcont = quad(lambda e: float(dos(e))/np.tanh(beta*e/2)/e, 1e-9, 40, points=[25, 28, 38])[0]
bin0 = step*0.6*12/25**3*kT
assert abs(gcont-gam0-bin0) < 1e-4   # remainder is second order in the step
print(f"continuum gamma0 = {gcont:.5f} 1/meV, dropped bin step*c*kT = {bin0:.5f} 1/meV")

# Fock-space definition for two modes (10 and 15 meV) against the convolution series
ER = recoil(12.5); nf = 28
b = np.diag(np.sqrt(np.arange(1, nf)), 1); X = b+b.T; I = np.eye(nf)
ev, U = np.linalg.eigh(np.sqrt(ER*0.7/10)*np.kron(X, I)+np.sqrt(ER*0.3/15)*np.kron(I, X))
P = ((U*np.cos(ev)) @ U.T)**2+((U*np.sin(ev)) @ U.T)**2
lev = (2*np.arange(nf)[:, None]+3*np.arange(nf)[None, :]).ravel()
pth = np.exp(-5*beta*lev); pth /= pth.sum(); off = lev.max()
Sf = np.bincount((lev[:, None]-lev[None, :]+off).ravel(), (P*pth[None, :]).ravel())
Sc = series(one_phonon(np.array([0, .7, .3]), np.array([5., 10., 15.]), ER), 25); c = len(Sc)//2
dev = abs(Sf[off-15:off+16]-Sc[c-15:c+16]).max(); assert dev < 1e-10
print(f"two-mode Fock space vs series: max deviation {dev:.1e}")
Se = series(one_phonon(np.array([1.0]), np.array([10.]), ER), 30); m = np.arange(-8, 9)
assert np.allclose(Se[30+m], np.exp(-ER/10/np.tanh(5*beta)+5*beta*m)*iv(m, ER/10/np.sinh(5*beta)), rtol=1e-10, atol=0)

# forward expansion
u = one_phonon(g, E, ER); a = u.sum(); SF = fourier_spectrum(ER)
S = series(u, 25); Eg = step*(np.arange(len(S))-len(S)//2)
assert abs(circ(S)-SF).max() < 1e-13 and abs(a-ER*gam0) < 1e-12
m1 = S @ Eg; m2 = S @ (Eg-m1)**2; m3 = S @ (Eg-m1)**3
assert np.allclose([S.sum(), m1, m2, m3], [1, ER, ER*(g @ (E*coth)), ER*(g @ E**2)], rtol=1e-10)
trunc = abs(circ(series(u, 4))-SF).sum(); assert abs(trunc-poisson.sf(4, a)) < 1e-12
Ts = terms(u/a, 40)
for T in Ts[2:6]:
    c = len(T)//2
    assert np.allclose(T[:c+1][::-1], T[c:]*np.exp(-beta*step*np.arange(c+1)), rtol=1e-10, atol=1e-300)
print(f"Q = 12.5 1/A: cumulants {m1:.4f} meV, {m2:.3f} meV^2, {m3:.1f} meV^3")
print("order weights n=0..4: "+" ".join(f"{poisson.pmf(n, a):.4f}" for n in range(5)))
print(f"L1 error on stopping at N=4: {trunc:.3e}")
mu = 1/gam0; var = g @ (E*coth)/gam0-mu**2
e1 = step*np.arange(-J, J+1); skew = Ts[1] @ (e1-mu)**3/var**1.5
zz = np.linspace(0, 4, 40001); hmax = abs((zz**3-3*zz)*np.exp(-zz**2/2)).max()
print(f"T1 mean = {mu:.4f} meV, sigma = {np.sqrt(var):.4f} meV, skewness = {skew:.4f}, He3 max = {hmax:.4f}")
for n in (5, 10, 40):
    en = step*np.arange(-n*J, n*J+1); pk = step/np.sqrt(2*np.pi*n*var)
    gerr = abs(Ts[n]/pk-np.exp(-(en-n*mu)**2/(2*n*var))).max(); pred = skew/6*hmax/np.sqrt(n)
    print(f"Gaussian error/peak n={n}: {gerr:.4f}, skewness estimate {pred:.4f}")
assert abs(gerr/pred-1) < 0.2   # next Edgeworth order is smaller by n^(-1/2)

# inversion
tt = np.linspace(0, np.pi, 20001)
for Q in (12.5, 20.0):
    ER = recoil(Q); a = ER*gam0; SF = fourier_spectrum(ER)
    w = 2*E*np.sinh(beta*E/2)/ER; s = g/w; a_s = 2*s.sum()
    assert abs(a-a_s-ER*(g @ (np.tanh(beta*E/4)/E))) < 1e-12
    d = np.exp(a-beta*E/2)*SF[1:J+1]
    assert abs(Gwin(s)-d).max() < 1e-13
    h = 0.01*abs(rng.normal(size=J)); eps = 1e-3; v = 0.5*s
    assert abs((phi(v+eps*h, d)-phi(v-eps*h, d))/(2*eps)/((Gwin(v)-d) @ h)-1) < 1e-5
    assert np.allclose((Gwin(s+eps*h)-Gwin(s-eps*h))/(2*eps), hess(s) @ h, rtol=1e-5)
    H = hess(s); lam, vec = np.linalg.eigh(H)
    xmin = (2*np.cos(np.outer(tt, np.arange(1, J+1))) @ s).min()
    assert np.exp(xmin)-1e-6 <= lam[0] and lam[-1] <= np.exp(a_s) and xmin >= -a_s
    rho = abs(1-lam).max()
    print(f"--- Q = {Q} 1/A: ER = {ER:.4f} meV, a = {a:.4f}, a_s = {a_s:.4f}, ln2 = {np.log(2):.4f}")
    print(f"e^a-1 = {np.expm1(a):.4f}, e^a_s-1 = {np.expm1(a_s):.4f}, min x_s = {xmin:.4f}")
    print(f"H eigenvalues [{lam[0]:.4f}, {lam[-1]:.4f}], bounds [{np.exp(xmin):.4f}, {np.exp(a_s):.4f}]")
    if Q < 15:
        assert a_s < np.log(2) < a
        err = iterate(d, np.zeros(J), 1.0, 130, s); obs = err[40]/err[39]
        assert abs(obs/rho-1) < 1e-3 and err[-1] < 1e-10
        print(f"plain: predicted rate {rho:.4f}, observed {obs:.4f}, steps to 1e-8: {np.argmax(err < 1e-8)+1}")
        uc = circ(one_phonon(g, E, ER)); D = np.exp(a)*SF; D[0] -= 1
        x = uc*(1+1e-6); idx = np.arange(-300, 301); wt = np.exp(-beta*step*idx/2)
        n0 = np.linalg.norm(wt*(x-uc)[idx % NF]); tot = [(x-uc).sum()]
        c0 = (x-uc) @ (step*np.fft.fftfreq(NF, 1/NF))/tot[0]
        for k in range(30):
            ex = np.fft.ifft(np.exp(np.fft.fft(x))).real; ex[0] -= 1
            x = D-(ex-x); tot.append((x-uc).sum())
        n1 = np.linalg.norm(wt*(x-uc)[idx % NF])
        c1 = (x-uc) @ (step*np.fft.fftfreq(NF, 1/NF))/tot[-1]
        drift = ER*np.exp(a)/np.expm1(a)
        assert abs(tot[-1]/tot[-2]/np.expm1(a)+1) < 1e-3 and abs(tot[-1]) > 10*abs(tot[0])
        assert n1/n0 <= np.expm1(a_s)**30 and abs((c1-c0)/30/drift-1) < 1e-2
        print(f"no window, 30 steps: weight error x{abs(tot[-1]/tot[0]):.1f}, weighted norm x{n1/n0:.4f}")
        print(f"error centroid drift {(c1-c0)/30:.3f} meV/step, ER e^a/(e^a-1) = {drift:.3f} meV")
    else:
        err = iterate(d, s*(1+1e-8), 1.0, 8, s); obs = err[-1]/err[-2]
        assert rho > 1 and abs(obs/rho-1) < 1e-2
        print(f"plain: predicted growth {rho:.4f}, observed {obs:.4f}")
    al = 1/np.cosh(a_s); rd = abs(1-al*lam).max()
    err = iterate(d, np.zeros(J), al, 150, s)
    assert rd <= np.tanh(a_s) and err[-1] < 1e-10 and err[25]/err[24] < rd*(1+1e-3)
    print(f"damped: alpha {al:.4f}, rate {rd:.4f}, tanh a_s {np.tanh(a_s):.4f}, steps to 1e-8: {np.argmax(err < 1e-8)+1}")
    vn, itn = newton(d, np.zeros(J)); assert abs(vn-s).max() < 1e-11
    for k in range(3): assert abs(newton(d, 0.02*rng.normal(size=J))[0]-s).max() < 1e-11
    gain = np.linalg.norm(newton(d+1e-6*vec[:, 0], s)[0]-s)/1e-6
    assert abs(gain*lam[0]-1) < 1e-3
    print(f"Newton steps from zero: {itn}; worst noise gain in s at known C {gain:.4f}, times e^a {gain*np.exp(a):.3f}")
    slope = w @ np.linalg.solve(H, d)
    fd = (w @ newton(d*np.exp(1e-4), s)[0]-w @ newton(d*np.exp(-1e-4), s)[0])/2e-4
    assert abs(slope-fd) < 1e-4
    dt = C_true*np.exp(-beta*E/2)*SF[1:J+1]
    Jn = -(np.eye(J)-np.outer(dt, w)/(w @ dt)) @ (H-np.eye(J))
    fdJ = (normalised_step(s+eps*h, dt, w)[0]-normalised_step(s-eps*h, dt, w)[0])/(2*eps)
    assert np.linalg.norm(fdJ-Jn @ h) < 1e-5*np.linalg.norm(Jn @ h)
    rn = abs(np.linalg.eigvals(Jn)).max()
    print(f"dN/dln(kappa) = {slope:.4f}, normalised-loop spectral radius = {rn:.4f}")
    naive = w*dt/(w @ dt); Sone = np.exp(-a+beta*E/2)*s
    print(f"multiphonon share of loss intensity in window = {1-Sone.sum()/SF[1:J+1].sum():.4f}")
    print(f"uncorrected <E> = {naive@E:.4f} meV")
    if Q < 15:
        v = np.zeros(J); hist = []
        for k in range(100):
            v, kap = normalised_step(v, dt, w); hist.append(((w*v) @ E, abs(w*v-g).sum()))
        for k in (0, 1, 2, 4, 9): print(f"loop step {k+1}: <E> = {hist[k][0]:.4f} meV, L1 DOS error = {hist[k][1]:.2e}")
        grec = w*v; arec = ER*(grec @ (coth/E))
        assert rn < 1 and hist[-1][1] < 1e-10 and abs(np.exp(arec)/kap/C_true-1) < 1e-9
        k0 = 1/(w @ dt); Nk = lambda kk: w @ newton(kk*dt, np.zeros(J))[0]
        scan = [Nk(k0*f) for f in (1, 1.5, 2, 2.5, 3)]
        assert np.all(np.diff(scan) > 0) and scan[0] < 1 < scan[-1]
        kr = brentq(lambda kk: Nk(kk)-1, k0, 3*k0, xtol=1e-14); assert abs(kr/kap-1) < 1e-8
        print("N at kappa/kappa0 = 1,1.5,2,2.5,3: "+" ".join(f"{y:.4f}" for y in scan))
        print(f"kappa0 = {k0:.5f}, kappa = {kap:.5f}, recovered 2W = {arec:.4f}, C = {np.exp(arec)/kap:.4f}")
        for e0 in (5.0, 15.0, 26.5, 33.0, 39.5):
            j = int(round(e0/step))-1
            print(f"g({e0} meV) in 1/meV: true {g[j]/step:.5f}, uncorrected {naive[j]/step:.5f}, recovered {round(grec[j]/step, 5)+0.0:.5f}")
        print(f"recovered <E> = {grec@E:.4f} meV = {grec@E*meV/sc.h/1e12:.4f} THz")
print("verified")
```

Printed output:

```
M = 50.0 u, T = 100.0 K, kT = 8.6173 meV, step = 0.5 meV, window = 40.0 meV
gamma0 = 0.12104 1/meV, gamma_s = 0.09573 1/meV
<E> = 22.1993 meV, <E coth> = 26.8405 meV, <E^2> = 586.898 meV^2
continuum gamma0 = 0.12300 1/meV, dropped bin step*c*kT = 0.00199 1/meV
two-mode Fock space vs series: max deviation 3.8e-13
Q = 12.5 1/A: cumulants 6.5315 meV, 175.309 meV^2, 3833.3 meV^3
order weights n=0..4: 0.4536 0.3586 0.1418 0.0374 0.0074
L1 error on stopping at N=4: 1.341e-03
T1 mean = 8.2615 meV, sigma = 12.3891 meV, skewness = 0.2527, He3 max = 1.3801
Gaussian error/peak n=5: 0.0353, skewness estimate 0.0260
Gaussian error/peak n=10: 0.0214, skewness estimate 0.0184
Gaussian error/peak n=40: 0.0096, skewness estimate 0.0092
--- Q = 12.5 1/A: ER = 6.5315 meV, a = 0.7906, a_s = 0.6252, ln2 = 0.6931
e^a-1 = 1.2047, e^a_s-1 = 0.8687, min x_s = -0.0256
H eigenvalues [0.9825, 1.7829], bounds [0.9747, 1.8687]
plain: predicted rate 0.7829, observed 0.7829, steps to 1e-8: 60
no window, 30 steps: weight error x267.0, weighted norm x0.0056
error centroid drift 11.952 meV/step, ER e^a/(e^a-1) = 11.953 meV
damped: alpha 0.8320, rate 0.4834, tanh a_s 0.5548, steps to 1e-8: 20
Newton steps from zero: 5; worst noise gain in s at known C 1.0178, times e^a 2.244
dN/dln(kappa) = 0.5588, normalised-loop spectral radius = 0.2026
multiphonon share of loss intensity in window = 0.3293
uncorrected <E> = 23.8147 meV
loop step 1: <E> = 23.8147 meV, L1 DOS error = 3.16e-01
loop step 2: <E> = 22.1983 meV, L1 DOS error = 8.43e-02
loop step 3: <E> = 22.1406 meV, L1 DOS error = 1.18e-02
loop step 5: <E> = 22.2014 meV, L1 DOS error = 5.12e-04
loop step 10: <E> = 22.1993 meV, L1 DOS error = 1.26e-07
N at kappa/kappa0 = 1,1.5,2,2.5,3: 0.7031 0.9146 1.0749 1.2000 1.3002
kappa0 = 0.03405, kappa = 0.05959, recovered 2W = 0.7906, C = 37.0000
g(5.0 meV) in 1/meV: true 0.00922, uncorrected 0.00671, recovered 0.00922
g(15.0 meV) in 1/meV: true 0.04148, uncorrected 0.03346, recovered 0.04148
g(26.5 meV) in 1/meV: true 0.00000, uncorrected 0.01597, recovered 0.00000
g(33.0 meV) in 1/meV: true 0.08002, uncorrected 0.06165, recovered 0.08002
g(39.5 meV) in 1/meV: true 0.00000, uncorrected 0.01469, recovered 0.00000
recovered <E> = 22.1993 meV = 5.3678 THz
--- Q = 20.0 1/A: ER = 16.7206 meV, a = 2.0239, a_s = 1.6006, ln2 = 0.6931
e^a-1 = 6.5680, e^a_s-1 = 3.9562, min x_s = -0.0655
H eigenvalues [0.9560, 4.4459], bounds [0.9366, 4.9562]
plain: predicted growth 3.4459, observed 3.4457
damped: alpha 0.3878, rate 0.7239, tanh a_s 0.9218, steps to 1e-8: 44
Newton steps from zero: 5; worst noise gain in s at known C 1.0460, times e^a 7.916
dN/dln(kappa) = 0.2067, normalised-loop spectral radius = 0.5360
multiphonon share of loss intensity in window = 0.6583
uncorrected <E> = 25.6980 meV
verified
```
